# Why a single-mode capture rate depends on the chosen broadening width: a numerical check

```python
# Result under test: a single-mode golden-rule capture rate is a comb in trap
# depth; replacing its delta functions by peaks of finite width gives a value
# that depends on that width.
# Symbols: x = trap depth / phonon quantum, S = Huang-Rhys factor,
# W_p = weight of the line with p net emitted phonons, n = Bose occupation,
# sigma = Gaussian standard deviation in quanta, G = line-shape function.
# Capture coefficient: C = (2 pi / hbar) * coupling^2 * volume * G.
import numpy as np
from scipy import constants as const
from scipy.special import iv, gammaln, digamma, polygamma, ndtri

EV = const.e
HBAR = const.hbar / EV              # eV s
KB = const.k / EV                   # eV/K
quantum = 0.060                     # eV
S = 10.0
coupling = 0.050                    # eV
volume = 0.1e-21                    # cm^3
T_cold, T_room = 77.0, 300.0        # K
mass = 0.5 * const.m_e              # kg
lines = np.arange(-20, 71)


def bose(T):
    return 1.0 / np.expm1(quantum / (KB * T))


def poisson_weight(y):
    return np.exp(-S + y * np.log(S) - gammaln(y + 1.0))


def weights(T):
    if T == 0:
        return np.where(lines >= 0, poisson_weight(np.abs(lines)), 0.0)
    n = bose(T)
    return (np.exp(-S * (2 * n + 1)) * ((n + 1) / n) ** (lines / 2.0)
            * iv(np.abs(lines), 2 * S * np.sqrt(n * (n + 1))))


def gauss(u, sigma):
    return np.exp(-0.5 * (u / sigma) ** 2) / (sigma * np.sqrt(2 * np.pi))


def broadened(x, sigma, W):
    x = np.asarray(x, dtype=float)
    return np.sum(W * gauss(x[..., None] - lines, sigma), axis=-1)


def lorentz(x, gamma, W):
    return np.sum(W * gamma / np.pi / ((x - lines) ** 2 + gamma ** 2))


def time_integral(x, sigma, n):
    t = np.linspace(-9 / sigma, 9 / sigma, 40001)
    exponent = S * ((n + 1) * (np.exp(1j * t) - 1) + n * (np.exp(-1j * t) - 1))
    f = np.exp(exponent - 1j * x * t - 0.5 * (sigma * t) ** 2)
    return np.sum(f).real * (t[1] - t[0]) / (2 * np.pi)


def final_oscillator(ratio, size=140):
    # Final-state oscillator in the initial oscillator basis; the relaxation
    # energy after capture is held at S quanta for every frequency ratio.
    a = np.diag(np.sqrt(np.arange(1, size)), 1)
    q = (a + a.T) / np.sqrt(2)
    H = (np.diag(np.arange(size) + 0.5) + 0.5 * (ratio ** 2 - 1) * q @ q
         - ratio * np.sqrt(2 * S) * q + (S - ratio / 2) * np.eye(size))
    levels, vectors = np.linalg.eigh(H)
    return levels, vectors ** 2


def capture(G):
    # G in inverse quanta, result in cm^3/s
    return 2 * np.pi / HBAR * coupling ** 2 * volume * G / quantum


W0, Wc, Wr = weights(0), weights(T_cold), weights(T_room)
i20 = int(np.where(lines == 20)[0][0])
x_on, x_off, x_deep = 1.20 / quantum, 1.23 / quantum, 1.83 / quantum

# Line weights against overlaps found by diagonalization
levels, overlap = final_oscillator(1.0)
assert np.allclose(levels[:40], np.arange(40), atol=1e-7)
for T, W in ((0, W0), (T_cold, Wc), (T_room, Wr)):
    boltz = 0.0 if T == 0 else np.exp(-quantum / (KB * T))
    for p in (5, 12, 20, 21):
        direct = sum((1 - boltz) * boltz ** m * overlap[m, m + p]
                     for m in range(20))
        assert abs(direct / W[lines == p][0] - 1) < 1e-6

# Broadened sum against the damped time integral
for T, W in ((T_cold, Wc), (T_room, Wr)):
    for x in (x_on, x_off):
        for sigma in (0.3, 0.5, 1.0):
            ref = time_integral(x, sigma, bose(T))
            assert abs(broadened(x, sigma, W) / ref - 1) < 1e-6

# Narrow limit on a line: inverse proportionality to the width
for sigma in (0.05, 0.1):
    narrow = W0[i20] / (sigma * np.sqrt(2 * np.pi))
    assert abs(time_integral(x_on, sigma, 0.0) / narrow - 1) < 1e-4


# Broad-width formula: slope bias times residual ripple
def bias_and_ripple(x, sigma):
    slope = digamma(x + 1) - np.log(S)
    s2 = sigma ** 2 / (1 + polygamma(1, x + 1) * sigma ** 2)
    bias = np.sqrt(s2) / sigma * np.exp(0.5 * slope ** 2 * s2)
    amplitude = 2 * np.exp(-2 * np.pi ** 2 * s2)
    return bias, amplitude, np.cos(2 * np.pi * (x - slope * s2))


for x in (x_on, 20.25, x_off):
    for sigma in (0.4, 0.5, 1.0):
        bias, amplitude, phase = bias_and_ripple(x, sigma)
        formula = poisson_weight(x) * bias * (1 + amplitude * phase)
        assert abs(formula / broadened(x, sigma, W0) - 1) < 0.01

# Lorentzian wing; neglected higher moments are of order two percent
gamma = 0.010 / quantum
wing = gamma / np.pi / (x_deep - S) ** 2 * (1 + 3 * S / (x_deep - S) ** 2)
deep_lorentz = lorentz(x_deep, gamma, W0)
deep_gauss = broadened(x_deep, 0.5, W0)
assert abs(wing / deep_lorentz - 1) < 0.03

# A uniform phonon band: each p-phonon line has width sqrt(p) * band deviation
band = 0.1
half = np.sqrt(3) * band
t = np.linspace(-400, 400, 80001)
z = S * np.exp(1j * t) * np.sinc(half * t / np.pi)
series = np.exp(z) - (1 + z + z ** 2 / 2 + z ** 3 / 6 + z ** 4 / 24)
positive = lines > 0
band_values = []
for x in (x_on, x_off):
    # Lines with fewer than five phonons cannot reach these depths.
    exact = np.exp(-S) * np.sum(series * np.exp(-1j * x * t)).real
    exact *= (t[1] - t[0]) / (2 * np.pi)
    approx = np.sum(W0[positive] * gauss(x - lines[positive],
                                         band * np.sqrt(lines[positive])))
    assert abs(approx / exact - 1) < 0.03   # finite-p non-Gaussian shape
    band_values.append(exact)


# Thermal kinetic energy of nondegenerate band electrons
def maxwell(energy, T):
    kt = KB * T / quantum
    e = np.maximum(energy, 0.0)
    return 2 / np.sqrt(np.pi) * np.sqrt(e) * np.exp(-e / kt) / kt ** 1.5


def carrier_average(x, T, W):
    return np.sum(W * maxwell(lines - x, T))


e_grid = np.linspace(0, 8, 8001)
for T, W in ((T_cold, Wc), (T_room, Wr)):
    quad = np.sum(maxwell(e_grid, T) * broadened(x_off + e_grid, 0.01, W))
    quad *= e_grid[1] - e_grid[0]
    assert abs(quad / carrier_average(x_off, T, W) - 1) < 0.01

# Disorder in trap depth: ensemble mean against typical trap
own, spread = 0.005 / quantum, 0.050 / quantum
u = (np.arange(20001) + 0.5) / 20001
trap_rates = broadened(x_on + spread * ndtri(u), own, Wc)
mean_rate, median_rate = trap_rates.mean(), np.median(trap_rates)
assert abs(mean_rate / broadened(x_on, np.hypot(own, spread), Wc) - 1) < 0.01
assert median_rate < 0.8 * mean_rate

# Heating lowers the slope but leaves the comb
slope_c = np.log(Wc[i20] / Wc[i20 + 1])
slope_r = np.log(Wr[i20] / Wr[i20 + 1])
contrast = [broadened(x_on, 1 / 6, W) / broadened(x_off, 1 / 6, W)
            for W in (Wc, Wr)]
assert slope_r < slope_c and min(contrast) > 10

# Sizes of neglected effects
soft_levels, soft_overlap = final_oscillator(0.9)
soft = np.sum(soft_overlap[0] * gauss(x_on - soft_levels, 0.5))
field = 1e8                          # V/m
field_shift = field * 0.5e-9         # eV across 0.5 nm
wkb = 4 * np.sqrt(2 * mass) * (1.2 * EV) ** 1.5 / (3 * const.hbar * EV * field)
dos = 2 * (mass * const.k * T_cold / (2 * np.pi * const.hbar ** 2)) ** 1.5 / 1e6
local_rate = capture(broadened(x_on, 0.5, Wc)) / volume
v_th = np.sqrt(3 * const.k * T_cold / mass) * 100

print(f"phonon quantum {quantum*1e3:.0f} meV, S = {S:.0f}")
print(f"coupling {coupling*1e3:.0f} meV, volume {volume*1e21:.1f} nm^3")
print(f"relaxation energy {S*quantum:.2f} eV")
print(f"Bose occupation 77 K: {bose(T_cold):.3e}; 300 K: {bose(T_room):.4f}")
print(f"W_20 at 0, 77, 300 K: {W0[i20]:.4e} {Wc[i20]:.4e} {Wr[i20]:.4e}")
print("C at 77 K in cm^3/s: width, depth 1.20 eV, depth 1.23 eV")
for width in (1, 5, 10, 20, 30, 60, 100):
    sig = width / 1e3 / quantum
    print(f"  {width:3d} meV  {capture(broadened(x_on, sig, Wc)):.3e}"
          f"  {capture(broadened(x_off, sig, Wc)):.3e}")
print("smooth-weight C at 0 K, 1.20 and 1.23 eV, cm^3/s:")
print(f"  {capture(poisson_weight(x_on)):.3e}"
      f"  {capture(poisson_weight(x_off)):.3e}")
print("at 1.20 eV, 0 K: width, bias factor, ripple amplitude")
for width in (20, 30, 60, 100):
    b, r, _ = bias_and_ripple(x_on, width / 1e3 / quantum)
    print(f"  {width:3d} meV  {b:.4f}  {r:.3e}")
print(f"log slope per quantum, 77 and 300 K: {slope_c:.3f} {slope_r:.3f}")
print("C(1.20 eV)/C(1.23 eV), width 10 meV, 77 and 300 K:")
print(f"  {contrast[0]:.2f}  {contrast[1]:.2f}")
print("depth 1.83 eV, 0 K, C in cm^3/s:")
print(f"  Gaussian, deviation 30 meV: {capture(deep_gauss):.3e}")
print(f"  Lorentzian, half-width 10 meV: {capture(deep_lorentz):.3e}")
print(f"  Lorentzian/Gaussian: {deep_lorentz/deep_gauss:.1f}")
print(f"phonon band deviation {band*quantum*1e3:.1f} meV")
print(f"  20-phonon line width {np.sqrt(20)*band*quantum*1e3:.1f} meV")
print(f"  C at 0 K, 1.20 and 1.23 eV: {capture(band_values[0]):.3e}"
      f" {capture(band_values[1]):.3e} cm^3/s")
print("carrier-energy average, no other width, C in cm^3/s:")
print("  depth, 77 K, 300 K")
for depth in (1.195, 1.200, 1.230):
    xx = round(depth / quantum, 10)
    print(f"  {depth:.3f} eV  {capture(carrier_average(xx, T_cold, Wc)):.3e}"
          f"  {capture(carrier_average(xx, T_room, Wr)):.3e}")
print("depth spread 50 meV, own width 5 meV, 77 K:")
print(f"  mean C {capture(mean_rate):.3e} cm^3/s")
print(f"  median C {capture(median_rate):.3e} cm^3/s")
print("final frequency 10% lower, width 30 meV, 1.20 eV, 0 K:")
print(f"  C ratio to equal frequencies, same relaxation energy after capture: {soft/broadened(x_on, 0.5, W0):.3f}")
print(f"field 1 MV/cm across 0.5 nm: shift {field_shift*1e3:.0f} meV")
print(f"WKB exponent for a 1.20 eV barrier at 1 MV/cm: {wkb:.1f}")
print(f"1e16 cm^-3 / band density of states at 77 K: {1e16/dos:.4f}")
print(f"local rate/phonon angular frequency: {local_rate*HBAR/quantum:.4f}")
print(f"line coupling v*sqrt(W_20): {coupling*np.sqrt(Wc[i20])*1e3:.2f} meV")
print(f"cross-section, width 30 meV, 1.20 eV, 77 K:"
      f" {capture(broadened(x_on, 0.5, Wc))/v_th:.2e} cm^2")
print("tests ok")
```

It prints:

```
phonon quantum 60 meV, S = 10
coupling 50 meV, volume 0.1 nm^3
relaxation energy 0.60 eV
Bose occupation 77 K: 1.183e-04; 300 K: 0.1089
W_20 at 0, 77, 300 K: 1.8661e-03 1.8671e-03 2.9473e-03
C at 77 K in cm^3/s: width, depth 1.20 eV, depth 1.23 eV
    1 meV  1.778e-09  9.693e-205
    5 meV  3.555e-10  7.993e-18
   10 meV  1.778e-10  2.915e-12
   20 meV  9.133e-11  4.261e-11
   30 meV  7.919e-11  5.451e-11
   60 meV  9.262e-11  6.544e-11
  100 meV  1.299e-10  9.442e-11
smooth-weight C at 0 K, 1.20 and 1.23 eV, cm^3/s:
  7.422e-11  5.152e-11
at 1.20 eV, 0 K: width, bias factor, ripple amplitude
   20 meV  1.0261  2.258e-01
   30 meV  1.0593  1.526e-02
   60 meV  1.2485  1.340e-08
  100 meV  1.7629  2.135e-21
log slope per quantum, 77 and 300 K: 0.742 0.664
C(1.20 eV)/C(1.23 eV), width 10 meV, 77 and 300 K:
  60.98  59.42
depth 1.83 eV, 0 K, C in cm^3/s:
  Gaussian, deviation 30 meV: 4.545e-15
  Lorentzian, half-width 10 meV: 5.474e-12
  Lorentzian/Gaussian: 1204.6
phonon band deviation 6.0 meV
  20-phonon line width 26.8 meV
  C at 0 K, 1.20 and 1.23 eV: 7.838e-11 5.314e-11 cm^3/s
carrier-energy average, no other width, C in cm^3/s:
  depth, 77 K, 300 K
  1.195 eV  3.097e-10  1.330e-10
  1.200 eV  1.284e-13  2.536e-11
  1.230 eV  8.346e-12  5.811e-11
depth spread 50 meV, own width 5 meV, 77 K:
  mean C 8.692e-11 cm^3/s
  median C 3.803e-12 cm^3/s
final frequency 10% lower, width 30 meV, 1.20 eV, 0 K:
  C ratio to equal frequencies, same relaxation energy after capture: 0.418
field 1 MV/cm across 0.5 nm: shift 50 meV
WKB exponent for a 1.20 eV barrier at 1 MV/cm: 63.5
1e16 cm^-3 / band density of states at 77 K: 0.0087
local rate/phonon angular frequency: 0.0087
line coupling v*sqrt(W_20): 2.16 meV
cross-section, width 30 meV, 1.20 eV, 77 K: 9.46e-18 cm^2
tests ok
```
